# Bending of a Free Wafer under Uniform Axial Heat Flux: a numerical check

```python
"""Thermal bow of a free, initially flat wafer.

Result under test: a uniform conducted axial flux q gives curvature
    kappa = alpha * q / k
with zero stress and no dependence on thickness at fixed flux.
alpha: linear expansion coefficient, k: thermal conductivity,
h: thickness, a: radius, nu: Poisson ratio, z: axial coordinate from mid-plane.
Heat flows towards +z; positive curvature means the rim moves towards +z.
SI units are used internally. Material and reactor inputs are rough values.
"""
import numpy as np
import sympy as sp
from scipy.constants import Stefan_Boltzmann, g as gravity
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, least_squares


def unit_gauss(count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return (nodes + 1) / 2, weights / 2


def solve_free_disc(thermal_strain, radius, thickness, poisson):
    """Minimize 3D axisymmetric elastic energy; return curvature and misfit.

    The misfit is the energy norm of elastic strain divided by that of
    thermal strain. Young's modulus is one because it cancels here.
    """
    rho_1d, rho_weight = unit_gauss(10)
    zeta_1d, zeta_weight = np.polynomial.legendre.leggauss(12)
    rho, zeta = np.meshgrid(rho_1d, zeta_1d, indexing="ij")
    weight = np.outer(rho_weight * rho_1d, zeta_weight)
    shear = 1 / (2 * (1 + poisson))
    lame = poisson / ((1 + poisson) * (1 - 2 * poisson))
    aspect = 2 * radius / thickness
    zero = np.zeros_like(rho)

    def energy_vector(radial, hoop, axial, shear_angle):
        parts = [np.sqrt(2 * shear * weight) * radial,
                 np.sqrt(2 * shear * weight) * hoop,
                 np.sqrt(2 * shear * weight) * axial,
                 np.sqrt(shear * weight) * shear_angle,
                 np.sqrt(lame * weight) * (radial + hoop + axial)]
        return np.concatenate([part.ravel() for part in parts])

    columns, midplane_rise = [], []
    for i in range(3):
        for j in range(6):
            shape = rho**(2 * i) * zeta**j
            slope = j * zeta**max(j - 1, 0)
            columns.append(energy_vector((2 * i + 1) * shape, shape, zero,
                                         aspect * rho**(2 * i + 1) * slope))
            midplane_rise.append(0.0)
    for i in range(4):
        for j in range(7):
            if i == 0 and j == 0:
                continue  # rigid axial translation
            axial = aspect * rho**(2 * i) * j * zeta**max(j - 1, 0)
            angle = 2 * i * rho**max(2 * i - 1, 0) * zeta**j
            columns.append(energy_vector(zero, zero, axial, angle))
            midplane_rise.append(radius if i > 0 and j == 0 else 0.0)
    matrix = np.array(columns).T
    strain = thermal_strain(zeta * thickness / 2)
    target = energy_vector(strain, strain, strain, zero)
    scale = np.linalg.norm(matrix, axis=0)
    scaled_solution = np.linalg.lstsq(matrix / scale, target, rcond=None)[0]
    coefficients = scaled_solution / scale
    rise = np.dot(midplane_rise, coefficients)
    misfit = np.linalg.norm(matrix @ coefficients - target)
    return 2 * rise / radius**2, misfit / np.linalg.norm(target)


def mean_curvature_ratio(stretch_number, poisson, free_profile=None):
    """Minimize bending and membrane energy of a free circular plate.

    stretch_number = sqrt(12) * free curvature * a**2 / h.
    Return edge slope divided by a, relative to the reference curvature.
    """
    rho, weight = unit_gauss(24)
    powers = 2 * np.arange(5) + 1
    basis = rho[:, None]**powers
    derivative = powers * rho[:, None]**(powers - 1)
    free = np.ones_like(rho) if free_profile is None else free_profile(rho)

    def residual(unknowns):
        slope_coeff, radial_coeff = unknowns[:5], unknowns[5:]
        slope = basis @ slope_coeff
        pairs = [(stretch_number * (derivative @ radial_coeff + slope**2 / 2),
                  stretch_number * (basis @ radial_coeff) / rho),
                 (derivative @ slope_coeff - free, slope / rho - free)]
        output = []
        for first, second in pairs:
            output.append(np.sqrt(weight * rho * (1 + poisson) / 2)
                          * (first + second))
            output.append(np.sqrt(weight * rho * (1 - poisson) / 2)
                          * (first - second))
        return np.concatenate(output)

    start = np.zeros(10)
    start[0] = 1
    fit = least_squares(residual, start, xtol=1e-13, ftol=1e-13,
                        gtol=1e-13, max_nfev=500)
    assert fit.success
    return np.sum(fit.x[:5])


def conductivity_correction(relative_drop):
    """Curvature ratio for k proportional to 1/T and constant alpha.

    relative_drop is q*h/(k_mid*T_mid), with k_mid taken at mid-plane.
    """
    x, weight = np.polynomial.legendre.leggauss(24)
    return np.sum(weight * 0.75 * (1 - x**2) * np.exp(-relative_drop * x / 2))


# Rough values for silicon epitaxy in atmospheric-pressure hydrogen.
wafer_temperature = 1300.0
wall_temperature = 400.0
emissivity = 0.68
susceptor_emissivity = 0.85
front_gas_coefficient = 20.0
gas_conductivity = 0.55
rim_gap = 300e-6
alpha = 4.4e-6
conductivity = 25.0
radius = 0.100
thickness = 725e-6
young = 140e9
poisson = 0.25
density = 2330.0


def front_loss(temperature):
    return (emissivity * Stefan_Boltzmann
            * (temperature**4 - wall_temperature**4)
            + front_gas_coefficient * (temperature - wall_temperature))


flux = front_loss(wafer_temperature)
gradient = flux / conductivity
temperature_drop = gradient * thickness
curvature = alpha * flux / conductivity
bow = curvature * radius**2 / 2

# The proposed displacement must reproduce the free thermal strain exactly.
x, y, z, expansion, offset, grad = sp.symbols("x y z expansion offset grad")
theta = offset - grad * z
displacement = [expansion * theta * x, expansion * theta * y,
                expansion * (offset * z - grad * z**2 / 2)
                + expansion * grad * (x**2 + y**2) / 2]
coordinates = [x, y, z]
for i in range(3):
    for j in range(3):
        strain_ij = (sp.diff(displacement[i], coordinates[j])
                     + sp.diff(displacement[j], coordinates[i])) / 2
        free_ij = expansion * theta if i == j else 0
        assert sp.simplify(strain_ij - free_ij) == 0

# Full elasticity at different thicknesses and Poisson ratios.
disc_results = []
largest_misfit = 0.0
for factor in (0.5, 1.0, 2.0):
    disc_thickness = factor * thickness
    for disc_poisson in (0.10, poisson):
        disc_curvature, misfit = solve_free_disc(
            lambda depth: -alpha * gradient * depth,
            0.010, disc_thickness, disc_poisson)
        assert abs(disc_curvature / curvature - 1) < 1e-6
        assert misfit < 1e-7
        largest_misfit = max(largest_misfit, misfit)
    disc_results.append((disc_thickness, gradient * disc_thickness,
                         disc_curvature))

# Strongly nonlinear temperature profile in dimensionless units.
profile = solve_ivp(lambda depth, temp: -2 * temp, (-0.5, 0.5), [np.e],
                    dense_output=True, rtol=1e-10, atol=1e-12)
assert profile.success


def nonlinear_strain(depth):
    return profile.sol(depth.ravel())[0].reshape(depth.shape) - 1


nonlinear_curvature, nonlinear_misfit = solve_free_disc(
    nonlinear_strain, 20.0, 1.0, poisson)
nonlinear_ratio = nonlinear_curvature / 2
weighted_ratio = conductivity_correction(2.0)
# A finite disc has small edge effects absent from the thin-plate formula.
assert abs(nonlinear_ratio / weighted_ratio - 1) < 0.01
assert abs(weighted_ratio - 1) > 0.05
assert nonlinear_misfit > 1e-3
small_drop = 0.2
assert abs((conductivity_correction(small_drop) - 1)
           / (small_drop**2 / 40) - 1) < 0.01

# Finite bow: numerical minimum against the leading spherical-cap result.
stretch_number = np.sqrt(12) * curvature * radius**2 / thickness
finite_ratio = mean_curvature_ratio(stretch_number, poisson)
cap_ratio = brentq(lambda ratio: ratio * (
    1 + (1 - poisson) * (ratio * curvature)**2 * radius**4
    / (16 * thickness**2)) - 1, 0, 1)
assert abs((1 - finite_ratio) / (1 - cap_ratio) - 1) < 0.05
thin_thickness = 100e-6
thin_ratio = mean_curvature_ratio(
    np.sqrt(12) * curvature * radius**2 / thin_thickness, poisson)

# For radially varying flux, mean curvature follows area-mean flux only
# while in-plane thermal stress is negligible, as at the small stretch
# number used here. A radial temperature difference can break this rule.
varied_ratio = mean_curvature_ratio(
    0.01, poisson, lambda rho: 1 + 0.5 * rho**2 - 0.8 * rho**4)
area_mean = 1 + 0.5 / 2 - 0.8 / 3
assert abs(varied_ratio - area_mean) < 1e-5

# Gravity sag of a rim-supported plate from its energy minimum.
rho, rho_weight = unit_gauss(16)
orders = 2 * np.arange(1, 5)
radial_bend = orders * (orders - 1) * rho[:, None]**(orders - 2)
hoop_bend = orders * rho[:, None]**(orders - 2)
area_weight = (rho_weight * rho)[:, None]
stiffness = (radial_bend.T @ (area_weight * radial_bend)
             + hoop_bend.T @ (area_weight * hoop_bend)
             + poisson * (radial_bend.T @ (area_weight * hoop_bend)
                          + hoop_bend.T @ (area_weight * radial_bend)))
load = np.sum(area_weight * (1 - rho[:, None]**orders), axis=0)
numerical_sag = np.sum(np.linalg.solve(stiffness, load))
sag_factor = (5 + poisson) / (64 * (1 + poisson))
assert abs(numerical_sag / sag_factor - 1) < 1e-8
bending_stiffness = young * thickness**3 / (12 * (1 - poisson**2))
sag = (sag_factor * density * gravity * thickness * radius**4
       / bending_stiffness)

# Film bending: minimum biaxial energy is a least-squares linear strain fit.
cells = 20000
depth = (np.arange(cells) + 0.5) / cells - 0.5
film_cells = 10
film_strain = np.zeros(cells)
film_strain[-film_cells:] = -1e-3
film_curvature = -np.polyfit(depth, film_strain, 1)[0]
thin_film_formula = 6 * 1e-3 * film_cells / cells
assert abs(film_curvature / thin_film_formula - 1) < 0.01
film_force = curvature * young / (1 - poisson) * thickness**2 / 6

# Local heat balance across the gas gap below a rim-supported wafer.
# Heat exchange at the rim and its support is left out. A hot supporting ledge
# can make the rim hotter than the centre, reversing the difference found here.
# This is only the first step of a feedback: the smaller gap heats the centre,
# which increases the bow. Iterated, the elastic model closes the gap here.
exchange = 1 / (1 / emissivity + 1 / susceptor_emissivity - 1)


def gap_supply(susceptor, wafer, gap):
    return (gas_conductivity * (susceptor - wafer) / gap
            + exchange * Stefan_Boltzmann * (susceptor**4 - wafer**4))


susceptor_temperature = brentq(
    lambda temp: gap_supply(temp, wafer_temperature, rim_gap) - flux,
    wafer_temperature, 2000)


def local_temperature(position):
    gap = rim_gap - (bow + sag) * (1 - position**2)
    assert gap > 0
    return brentq(lambda temp: gap_supply(susceptor_temperature, temp, gap)
                  - front_loss(temp), wall_temperature, susceptor_temperature)


centre_temperature = local_temperature(0.0)
centre_excess = centre_temperature - wafer_temperature
local_fluxes = np.array([front_loss(local_temperature(r)) for r in rho])
mean_flux = 2 * np.sum(rho_weight * rho * local_fluxes)
lateral_flux = (4 * conductivity * thickness * centre_excess / radius**2)

relative_drop = temperature_drop / wafer_temperature
print("INPUTS (rough typical values)")
print(f"wafer temperature = {wafer_temperature:.0f} K")
print(f"cold wall and gas temperature = {wall_temperature:.0f} K")
print(f"wafer emissivity = {emissivity:.2f}")
print(f"susceptor emissivity = {susceptor_emissivity:.2f}")
print(f"front gas coefficient = {front_gas_coefficient:.0f} W/(m2 K)")
print(f"hydrogen conductivity in gap = {gas_conductivity:.2f} W/(m K)")
print(f"expansion coefficient = {alpha*1e6:.2f} ppm/K")
print(f"silicon conductivity = {conductivity:.1f} W/(m K)")
print(f"wafer diameter = {2*radius*1e3:.0f} mm")
print(f"wafer thickness = {thickness*1e6:.0f} um")
print(f"Young modulus = {young/1e9:.0f} GPa")
print(f"Poisson ratio = {poisson:.2f}")
print(f"density = {density:.0f} kg/m3")
print(f"flat-wafer gas gap = {rim_gap*1e6:.0f} um")
print("MAIN RESULT")
print(f"conducted flux = {flux/1e4:.2f} W/cm2")
print(f"temperature gradient = {gradient/1e3:.3f} K/mm")
print(f"face-to-face difference = {temperature_drop:.2f} K")
print(f"curvature = {curvature*1e3:.2f} 1/km")
print(f"radius of curvature = {1/curvature:.1f} m")
print(f"centre-to-rim bow = {bow*1e6:.1f} um")
print("3D DISC CALCULATION (20 mm diameter)")
for disc_thickness, drop, disc_curvature in disc_results:
    print(f"h = {disc_thickness*1e6:.1f} um: drop = {drop:.2f} K, "
          f"curvature = {disc_curvature*1e3:.2f} 1/km")
print(f"largest relative elastic misfit = {largest_misfit:.1e}")
print("NONLINEAR PROFILE TEST (drop parameter = 2)")
print(f"3D curvature ratio = {nonlinear_ratio:.4f}")
print(f"weighted-formula ratio = {weighted_ratio:.4f}")
print(f"relative elastic misfit = {nonlinear_misfit:.3f}")
print("NEGLECTED EFFECTS")
print(f"gravity sag = {sag*1e6:.1f} um")
print(f"sag / thermal bow = {100*sag/bow:.1f} %")
print(f"finite-bow mean-curvature loss = {100*(1-finite_ratio):.2f} %")
print(f"same loss, cap formula = {100*(1-cap_ratio):.2f} %")
print(f"same loss at {thin_thickness*1e6:.0f} um thickness = "
      f"{100*(1-thin_ratio):.1f} %")
print(f"k(T) curvature correction = "
      f"{1e6*(conductivity_correction(relative_drop)-1):.2f} ppm")
print(f"half-drop / temperature = {50*relative_drop:.2f} %")
print(f"rim area / front area = {200*thickness/radius:.2f} %")
print(f"equivalent film force = {film_force:.0f} N/m")
print(f"susceptor temperature = {susceptor_temperature:.1f} K")
print(f"first-step central gap (not a steady state) = {(rim_gap-bow-sag)*1e6:.1f} um")
print(f"first-step centre minus rim temperature = {centre_excess:.1f} K")
print(f"first-step area-mean flux change = {100*(mean_flux/flux-1):.1f} %")
print(f"lateral conduction / axial flux near centre = {100*lateral_flux/flux:.2f} %")
print("every check passed")
```

Running it gives:

```
INPUTS (rough typical values)
wafer temperature = 1300 K
cold wall and gas temperature = 400 K
wafer emissivity = 0.68
susceptor emissivity = 0.85
front gas coefficient = 20 W/(m2 K)
hydrogen conductivity in gap = 0.55 W/(m K)
expansion coefficient = 4.40 ppm/K
silicon conductivity = 25.0 W/(m K)
wafer diameter = 200 mm
wafer thickness = 725 um
Young modulus = 140 GPa
Poisson ratio = 0.25
density = 2330 kg/m3
flat-wafer gas gap = 300 um
MAIN RESULT
conducted flux = 12.71 W/cm2
temperature gradient = 5.086 K/mm
face-to-face difference = 3.69 K
curvature = 22.38 1/km
radius of curvature = 44.7 m
centre-to-rim bow = 111.9 um
3D DISC CALCULATION (20 mm diameter)
h = 362.5 um: drop = 1.84 K, curvature = 22.38 1/km
h = 725.0 um: drop = 3.69 K, curvature = 22.38 1/km
h = 1450.0 um: drop = 7.37 K, curvature = 22.38 1/km
largest relative elastic misfit = 3.0e-13
NONLINEAR PROFILE TEST (drop parameter = 2)
3D curvature ratio = 1.1037
weighted-formula ratio = 1.1036
relative elastic misfit = 0.159
NEGLECTED EFFECTS
gravity sag = 22.9 um
sag / thermal bow = 20.5 %
finite-bow mean-curvature loss = 0.44 %
same loss, cap formula = 0.44 %
same loss at 100 um thickness = 12.6 %
k(T) curvature correction = 0.20 ppm
half-drop / temperature = 0.14 %
rim area / front area = 1.45 %
equivalent film force = 366 N/m
susceptor temperature = 1358.9 K
first-step central gap (not a steady state) = 165.2 um
first-step centre minus rim temperature = 22.0 K
first-step area-mean flux change = 3.0 %
lateral conduction / axial flux near centre = 0.13 %
every check passed
```
